**Layer number at which a confinement shift falls below kT**

For a film of \(N\) layers with interlayer hopping \(t\), the band edge lies \(\Delta_N=4t\sin^2[\pi/(2(N+1))]\) from the bulk edge, and for \(kT\le4t\) the smallest \(N\) with \(\Delta_N<kT\) is the integer part of \(\pi/(2\arcsin\sqrt{kT/4t})\). The program asserts the spectrum against diagonalized chains and the threshold against a scan over films for 60 random ratios \(kT/t\). It also asserts the subband-filling formula, the node displacement caused by a surface site offset, and the Airy formula for a gate field. The image-charge energy is compared with a mode-by-mode solution of the boundary conditions, and the degenerate sheet density with a sum over in-plane wavevectors. For \(t=0.4\) eV, layer spacing 0.53 nm and 300 K, the output gives 12 layers, or 6.4 nm. Including image charges, for an isotropic film permittivity of 10 and dielectric faces half a layer spacing outside the outer layer planes, raises this to about 16 layers between media of permittivity 4 and to about 26 layers for a free film. At 12 layers the carrier density per layer, at fixed Fermi level, with Boltzmann filling and without image charges, is still only half the bulk value.

## Program and output

```python
# Result under test: a film of N layers with interlayer hopping t has its band
# edge shifted from the bulk edge by D_N = 4 t sin^2(pi/(2(N+1))), and the
# smallest N with D_N < kT is floor(pi/(2 arcsin sqrt(kT/(4t)))) for kT <= 4t.
# Symbols: t hopping (eV), kT thermal energy (eV), d layer spacing (nm),
# eps film permittivity, eps_out permittivity outside, u surface site offset (eV).
# Further tests cover subband filling, surface offsets, image charges,
# a gate field and degeneracy, which the simple criterion leaves out.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import i0e, ai_zeros

K_B = const.k / const.e                                   # eV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # eV nm^2


def levels(site_energies, t):
    """All levels of an open chain, measured from the bulk edge -2|t|."""
    n = len(site_energies)
    if n == 1:
        return np.array([site_energies[0] + 2 * abs(t)])
    off = np.full(n - 1, -t)
    return eigh_tridiagonal(site_energies, off, eigvals_only=True) + 2 * abs(t)


def shift_formula(n, t):
    return 4 * t * np.sin(np.pi / (2 * (n + 1)))**2


def x_star(t, kT):
    return np.pi / (2 * np.arcsin(np.sqrt(kT / (4 * t))))


def scan_threshold(site_function, t, kT, start=1):
    """Smallest N whose diagonalized edge shift is below kT."""
    n = start
    while levels(site_function(n), t)[0] >= kT:
        n += 1
    return n


def surface_sites(u):
    def sites(n):
        e = np.zeros(n)
        e[0] = u
        e[-1] = u
        return e
    return sites


def image_energy(z, width, eps, eps_out):
    """Self-energy (eV) at height z from midplane, by the image series."""
    p = (eps - eps_out) / (eps + eps_out)
    z = np.atleast_1d(z)[:, None]
    m = np.arange(1, 301)[None, :]
    odd = m % 2
    up = p**m / np.abs(m * width - 2 * z * odd)
    down = p**m / np.abs(m * width + 2 * z * odd)
    return COULOMB / (2 * eps) * (up + down).sum(axis=1)


def image_energy_matching(z0, width, eps, eps_out):
    """Same quantity from boundary conditions solved mode by mode."""
    a = width / 2

    def induced(k):
        g = np.exp(-k * width)
        top, bottom = np.exp(-k * (a - z0)), np.exp(-k * (a + z0))
        matrix = np.array([[1, g, -1, 0],
                           [eps, -eps * g, eps_out, 0],
                           [g, 1, 0, -1],
                           [eps * g, -eps, 0, -eps_out]], dtype=float)
        rhs = np.array([-top, eps * top, -bottom, -eps * bottom])
        c = np.linalg.solve(matrix, rhs)
        return c[0] * top + c[1] * bottom

    value = quad(induced, 0, 80 / width, epsabs=1e-10, limit=200)[0]
    return COULOMB / (2 * eps) * value


# ---- example parameters: rough values, few-layer black phosphorus regime
t, d, T = 0.4, 0.53, 300.0
eps, eps_cap = 10.0, 4.0
mx, my = 0.15, 1.0
kT = K_B * T

# ---- spectrum of the chain, and irrelevance of the sign of t
for n in (1, 2, 3, 7, 12, 40):
    j = np.arange(1, n + 1)
    expected = 2 * t - 2 * t * np.cos(j * np.pi / (n + 1))
    assert np.allclose(levels(np.zeros(n), t), expected, atol=1e-11)
    assert np.allclose(levels(np.zeros(n), -t), expected, atol=1e-11)
    assert abs(levels(np.zeros(n), t)[0] - shift_formula(n, t)) < 1e-11

# ---- integer threshold against a scan over diagonalized films
rng = np.random.default_rng(4)
for ratio in 10**rng.uniform(-2.5, np.log10(3.9), 60):
    found = scan_threshold(np.zeros, 1.0, ratio)
    assert found == int(np.floor(x_star(1.0, ratio)))
n_star = scan_threshold(np.zeros, t, kT)
x_exact = x_star(t, kT)
x_simple = np.pi * np.sqrt(t / kT)
assert n_star == int(np.floor(x_exact))
assert abs(x_simple * (1 - kT / (24 * t)) / x_exact - 1) < 3e-5

# ---- Boltzmann filling: explicit subband sum against the Bessel formula
film = levels(np.zeros(n_star), t)
weights = np.exp(-film / kT)
bulk = quad(lambda q: np.exp(-2 * t * (1 - np.cos(q)) / kT), 0, np.pi)[0] / np.pi
x = 2 * t / kT
sum_formula = (n_star + 1) * i0e(x) - (1 + np.exp(-2 * x)) / 2
density_ratio = weights.sum() / (n_star * bulk)
assert abs(sum_formula / (n_star * i0e(x)) - density_ratio) < 5e-4
lowest_share = weights[0] / weights.sum()

# ---- surface offset: displaced node of the standing wave
for u in (-0.1, 0.1):
    n = 200
    width_eff = n + 1 - 2 * u / (t + u)
    predicted = 4 * t * np.sin(np.pi / (2 * width_eff))**2
    actual = levels(surface_sites(u)(n), t)[0]
    assert abs(actual / predicted - 1) < 2e-4
    assert abs(actual / shift_formula(n, t) - 1) > 2e-3
n_u_plus = scan_threshold(surface_sites(0.1), t, kT, 2)
n_u_minus = scan_threshold(surface_sites(-0.1), t, kT, 2)


# ---- image charges
def midplane(n, eps_out):
    log_term = np.log((eps + eps_out) / (2 * eps_out))
    return COULOMB / (eps * n * d) * log_term


def image_sites(eps_out):
    def sites(n):
        z = (np.arange(1, n + 1) - (n + 1) / 2) * d
        return image_energy(z, n * d, eps, eps_out)
    return sites


width = n_star * d
image_results = {}
for eps_out in (1.0, eps_cap):
    centre = image_energy_matching(0.0, width, eps, eps_out)
    assert abs(centre / midplane(n_star, eps_out) - 1) < 1e-5
    aside = image_energy_matching(width / 4, width, eps, eps_out)
    series = image_energy(width / 4, width, eps, eps_out)[0]
    assert abs(aside / series - 1) < 1e-5
    site = image_sites(eps_out)(n_star)
    total = levels(site, t)[0]
    wave = np.sin(np.arange(1, n_star + 1) * np.pi / (n_star + 1))**2
    average = (site * wave).sum() / wave.sum()
    bare = shift_formula(n_star, t)
    assert bare + midplane(n_star, eps_out) < total < bare + average
    n_total = scan_threshold(image_sites(eps_out), t, kT, 2)
    for n in range(n_total, n_total + 40):
        assert levels(image_sites(eps_out)(n), t)[0] < kT
    image_results[eps_out] = (midplane(n_star, eps_out), average, total, n_total)

# ---- gate field in a thick film: Airy formula against the chain
airy = -ai_zeros(1)[0][0]
field_crit = (kT / airy)**1.5 / (np.sqrt(t) * d)          # V/nm


def field_shift(field):
    sites = field * d * np.arange(1, 301)
    return levels(sites, t)[0]


assert abs(field_shift(field_crit) / kT - 1) < 0.01
strong_shift = field_shift(0.1)                            # 1 MV/cm
density_crit = const.epsilon_0 * eps * field_crit * 1e9 / const.e * 1e-4

# ---- degeneracy: sheet density with the Fermi level at the lowest subband
m_dos = np.sqrt(mx * my)
prefactor = m_dos * kT / (2 * np.pi * H2M)                # nm^-2
kx = np.linspace(-1, 1, 801) * np.sqrt(30 * kT * mx / H2M)
ky = np.linspace(-1, 1, 801) * np.sqrt(30 * kT * my / H2M)
energy = H2M * (kx[:, None]**2 / mx + ky[None, :]**2 / my)
occupied = (1 / (np.exp(energy / kT) + 1)).sum()
direct = 2 * occupied * (kx[1] - kx[0]) * (ky[1] - ky[0]) / (4 * np.pi**2)
assert abs(direct / (prefactor * np.log(2)) - 1) < 1e-4
filling = np.log1p(np.exp((film[0] - film) / kT)).sum()
density_deg = prefactor * filling * 1e14                  # cm^-2

# ---- printed numbers
print(f"interlayer hopping t = {t:.2f} eV")
print(f"layer spacing d = {d:.2f} nm")
print(f"temperature T = {T:.0f} K")
print(f"thermal energy kT = {1e3 * kT:.2f} meV")
print(f"ratio t/kT = {t / kT:.2f}")
print(f"out-of-plane mass at the edge = {H2M / (t * d**2):.2f} m_e")
for n in (1, 2, 3, 5, 8, n_star - 1, n_star, n_star + 1, 20):
    simple = np.pi**2 * t / (n + 1)**2
    print(f"N = {n:2d}: shift {1e3 * shift_formula(n, t):.1f} meV,"
          f" large-N form {1e3 * simple:.1f} meV")
print(f"x* exact = {x_exact:.3f}")
print(f"x* simple, pi sqrt(t/kT) = {x_simple:.3f}")
print(f"threshold N* = {n_star} layers")
print(f"film thickness N* d = {width:.2f} nm")
n_wrong = int(np.floor(x_simple)) + 1
print(f"threshold if the well width were N d = {n_wrong} layers")
n_gap = int(np.floor(x_star(2 * t, kT)))
print(f"threshold for the gap, both edges t = {n_gap} layers")
for temp in (77.0, 400.0):
    n = int(np.floor(x_star(t, K_B * temp)))
    print(f"threshold at {temp:.0f} K = {n} layers")
for hop in (0.3, 0.5):
    n = int(np.floor(x_star(hop, kT)))
    print(f"threshold at 300 K for t = {hop:.1f} eV = {n} layers")
print(f"second subband above first at N* = {1e3 * (film[1] - film[0]):.1f} meV")
print(f"share of carriers in lowest subband at N* = {lowest_share:.3f}")
print(f"density per layer relative to bulk at N* = {density_ratio:.3f}")
print(f"threshold with surface offset +0.1 eV = {n_u_plus} layers")
print(f"threshold with surface offset -0.1 eV = {n_u_minus} layers")
print(f"film permittivity = {eps:.0f}")
for eps_out, (mid, average, total, n_total) in image_results.items():
    print(f"outside permittivity {eps_out:.0f}:")
    print(f"  midplane image energy at N* = {1e3 * mid:.1f} meV")
    print(f"  image energy averaged over state = {1e3 * average:.1f} meV")
    print(f"  total edge shift at N* = {1e3 * total:.1f} meV")
    print(f"  threshold with image charges = {n_total} layers")
print(f"magnitude of first Airy zero = {airy:.3f}")
print(f"field whose shift equals kT = {10 * field_crit:.4f} MV/cm")
print(f"sheet density giving that field = {density_crit:.2e} cm^-2")
print(f"thick-film shift at 1 MV/cm = {1e3 * strong_shift:.0f} meV")
print(f"in-plane masses = {mx:.2f} and {my:.2f} m_e")
print(f"density-of-states mass = {m_dos:.2f} m_e")
print(f"sheet density with Fermi level at lowest subband = {density_deg:.2e} cm^-2")
print("finished without a failed check")
```

It prints:

```
interlayer hopping t = 0.40 eV
layer spacing d = 0.53 nm
temperature T = 300 K
thermal energy kT = 25.85 meV
ratio t/kT = 15.47
out-of-plane mass at the edge = 0.34 m_e
N =  1: shift 800.0 meV, large-N form 987.0 meV
N =  2: shift 400.0 meV, large-N form 438.6 meV
N =  3: shift 234.3 meV, large-N form 246.7 meV
N =  5: shift 107.2 meV, large-N form 109.7 meV
N =  8: shift 48.2 meV, large-N form 48.7 meV
N = 11: shift 27.3 meV, large-N form 27.4 meV
N = 12: shift 23.2 meV, large-N form 23.4 meV
N = 13: shift 20.1 meV, large-N form 20.1 meV
N = 20: shift 8.9 meV, large-N form 9.0 meV
x* exact = 12.324
x* simple, pi sqrt(t/kT) = 12.358
threshold N* = 12 layers
film thickness N* d = 6.36 nm
threshold if the well width were N d = 13 layers
threshold for the gap, both edges t = 17 layers
threshold at 77 K = 24 layers
threshold at 400 K = 10 layers
threshold at 300 K for t = 0.3 eV = 10 layers
threshold at 300 K for t = 0.5 eV = 13 layers
second subband above first at N* = 68.4 meV
share of carriers in lowest subband at N* = 0.933
density per layer relative to bulk at N* = 0.505
threshold with surface offset +0.1 eV = 12 layers
threshold with surface offset -0.1 eV = 11 layers
film permittivity = 10
outside permittivity 1:
  midplane image energy at N* = 38.6 meV
  image energy averaged over state = 44.5 meV
  total edge shift at N* = 67.1 meV
  threshold with image charges = 26 layers
outside permittivity 4:
  midplane image energy at N* = 12.7 meV
  image energy averaged over state = 15.7 meV
  total edge shift at N* = 38.8 meV
  threshold with image charges = 16 layers
magnitude of first Airy zero = 2.338
field whose shift equals kT = 0.0347 MV/cm
sheet density giving that field = 1.92e+11 cm^-2
thick-film shift at 1 MV/cm = 241 meV
in-plane masses = 0.15 and 1.00 m_e
density-of-states mass = 0.39 m_e
sheet density with Fermi level at lowest subband = 3.19e+12 cm^-2
finished without a failed check
```
